# Many-body Hall quantization from twisted boundaries, with fractions from degeneracy: a program that tests the result

```python
"""
Result under test: for particles of charge Q on a lattice torus whose q lowest
states stay gapped from the rest at all boundary twists, the Hall conductance
averaged over twists and, with equal weights, over those q states is
G_xy = -(C/q) Q^2/h, C = (1/2 pi) int Tr Omega = integer.

H(tx,ty) = exp(i tx/Lx) X + exp(i ty/Ly) Y + h.c. + D   (hbar = J = Q = 1)
X, Y : hops in +x, +y with Peierls phases;  D : interaction and site potential
phi  : flux quanta per plaquette, field along +z;  N : particle number
I_x = -dH/dtx ,  V_y = -d(ty)/dt ,  Omega = curl of A = i<n|grad n>
Conductances are in units of Q^2/h, energies in units of the hopping J.
"""
from itertools import combinations
import numpy as np
from scipy.linalg import eigh
from scipy import constants

PI2 = 2 * np.pi


class Torus:
    def __init__(self, Lx, Ly, phi, N, fermions=False, V=0.0, site_pot=None):
        self.Lx, self.Ly, self.phi, self.N = Lx, Ly, phi, N
        self.configs = list(combinations(range(Lx * Ly), N))
        self.index = {c: i for i, c in enumerate(self.configs)}
        self.dim = len(self.configs)
        self.X = np.zeros((self.dim, self.dim), complex)
        self.Y = np.zeros((self.dim, self.dim), complex)
        diag = np.zeros(self.dim)
        for col, occ in enumerate(self.configs):
            for s in occ:
                x, y = divmod(s, Ly)
                if site_pot is not None:
                    diag[col] += site_pot[x, y]
                moves = ((self.X, ((x + 1) % Lx) * Ly + y, 1.0),
                         (self.Y, x * Ly + (y + 1) % Ly,
                          np.exp(1j * PI2 * phi * x)))
                for mat, t, phase in moves:
                    if t in occ:
                        diag[col] += V
                        continue
                    rest = [o for o in occ if o != s]
                    new = tuple(sorted(rest + [t]))
                    between = sum(min(s, t) < o < max(s, t) for o in rest)
                    sign = (-1) ** between if fermions else 1
                    mat[self.index[new], col] += -sign * phase
        self.D = np.diag(diag).astype(complex)
        sx = np.array([sum(s // Ly for s in c) for c in self.configs])
        sy = np.array([sum(s % Ly for s in c) for c in self.configs])
        self.Ux = np.exp(1j * PI2 * sx / Lx)
        self.Uy = np.exp(1j * PI2 * sy / Ly)

    def H(self, tx, ty):
        A = np.exp(1j * tx / self.Lx) * self.X + np.exp(1j * ty / self.Ly) * self.Y
        return A + A.conj().T + self.D

    def dHx(self, tx):
        A = 1j / self.Lx * np.exp(1j * tx / self.Lx) * self.X
        return A + A.conj().T

    def dHy(self, ty):
        A = 1j / self.Ly * np.exp(1j * ty / self.Ly) * self.Y
        return A + A.conj().T

    def translations(self):
        """Magnetic translations by one site (bosons or one particle)."""
        Tx = np.zeros((self.dim, self.dim), complex)
        Ty = np.zeros((self.dim, self.dim), complex)
        for col, occ in enumerate(self.configs):
            xy = [divmod(s, self.Ly) for s in occ]
            cx = tuple(sorted(((x + 1) % self.Lx) * self.Ly + y for x, y in xy))
            cy = tuple(sorted(x * self.Ly + (y + 1) % self.Ly for x, y in xy))
            Tx[self.index[cx], col] = np.exp(1j * PI2 * self.phi * sum(y for _, y in xy))
            Ty[self.index[cy], col] = 1.0
        return Tx, Ty


def curvature_matrix(m, tx, ty, q):
    """Berry curvature of the q lowest states from the Kubo sum over states."""
    E, S = eigh(m.H(tx, ty))
    low, high = S[:, :q], S[:, q:]
    dE = E[:q, None] - E[None, q:]
    a = low.conj().T @ m.dHx(tx) @ high / dE
    b = low.conj().T @ m.dHy(ty) @ high / dE
    return 1j * (a @ b.conj().T - b @ a.conj().T)


def hall_sum(m, tx, ty, q):
    return -PI2 * np.trace(curvature_matrix(m, tx, ty, q)).real


def hall_map(m, n, q):
    t = PI2 * np.arange(n) / n
    return np.array([[hall_sum(m, a, b, q) / q for b in t] for a in t])


def state_grid(m, n, k):
    """k lowest states on an n x n twist grid, closed with Ux and Uy."""
    E = np.empty((n, n, k))
    S = np.empty((n + 1, n + 1, m.dim, k), complex)
    for i in range(n):
        for j in range(n):
            E[i, j], S[i, j] = eigh(m.H(PI2 * i / n, PI2 * j / n),
                                    subset_by_index=[0, k - 1])
    S[n, :n] = m.Ux[None, :, None] * S[0, :n]
    S[:, n] = m.Uy[None, :, None] * S[:, 0]
    return E, S


def link_chern(S):
    """Chern number from overlap determinants around twist plaquettes."""
    def link(a, b):
        return np.linalg.det(a.conj().T @ b)
    total = 0.0
    n = S.shape[0] - 1
    for i in range(n):
        for j in range(n):
            a, b, c, d = S[i, j], S[i + 1, j], S[i + 1, j + 1], S[i, j + 1]
            total -= np.angle(link(a, b) * link(b, c) * link(c, d) * link(d, a))
    C = total / PI2
    assert abs(C - round(C)) < 1e-6
    return int(round(C))


def driven_current(m, tx, ty_end, rate, T, steps, q):
    """Mean I_x at time T when d(ty)/dt rises smoothly from 0 to rate."""
    def ty(t):
        area = t / 2 - T / PI2 * np.sin(np.pi * t / T)
        return ty_end - rate * (T / 2 - area)
    E, S = eigh(m.H(tx, ty(0.0)))
    psi = S[:, :q].copy()
    A = np.exp(1j * tx / m.Lx) * m.X
    fixed = A + A.conj().T + m.D - E[0] * np.eye(m.dim)
    Yh = m.Y.conj().T.copy()

    def rhs(t, p):
        f = np.exp(1j * ty(t) / m.Ly)
        return -1j * (fixed @ p + f * (m.Y @ p) + np.conj(f) * (Yh @ p))
    h = T / steps
    for s in range(steps):
        t = s * h
        k1 = rhs(t, psi)
        k2 = rhs(t + h / 2, psi + h / 2 * k1)
        k3 = rhs(t + h / 2, psi + h / 2 * k2)
        k4 = rhs(t + h, psi + h * k3)
        psi = psi + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    norm = np.sum(abs(psi) ** 2)
    assert abs(norm / q - 1) < 1e-4
    return -np.sum(psi.conj() * (m.dHx(tx) @ psi)).real / norm


# ---- main case: two hard-core bosons, 4 x 4 torus, flux 1/4 ----
bos = Torus(4, 4, 0.25, 2)
print("BOSONS: 4 x 4 sites, flux/plaquette 0.25, N = 2, q = 2")
print(f"Hilbert-space dimension: {bos.dim}")
H0 = bos.H(0.7, 1.1)
for U, shifted in ((bos.Ux, bos.H(0.7 + PI2, 1.1)), (bos.Uy, bos.H(0.7, 1.1 + PI2))):
    assert np.allclose(shifted, U[:, None] * H0 * U.conj()[None, :], atol=1e-12)
Tx, Ty = bos.translations()
assert np.allclose(Tx @ H0, H0 @ Tx, atol=1e-12)
assert np.allclose(Ty @ H0, H0 @ Ty, atol=1e-12)
phase = np.trace((Ty @ Tx).conj().T @ (Tx @ Ty)) / bos.dim
assert np.allclose(Tx @ Ty, np.exp(1j * PI2 * bos.phi * bos.N) * Ty @ Tx, atol=1e-12)
print(f"phase factor in Tx Ty = factor * Ty Tx: {phase.real:.6f}")
all_E = np.linalg.eigvalsh(H0)
assert np.max(abs(all_E[1::2] - all_E[0::2])) < 1e-9

E_b, S_b = state_grid(bos, 12, 3)
split_b = np.max(E_b[..., 1] - E_b[..., 0])
gap_b = np.min(E_b[..., 2] - E_b[..., 1])
assert split_b < 1e-9 and gap_b > 1e-2
C_b = link_chern(S_b[..., :2])
G_b = hall_map(bos, 12, 2)
assert C_b == -1 and abs(G_b.mean() + C_b / 2) < 1e-5
print(f"ground energy at zero twist: {E_b[0, 0, 0]:.6f} J")
print(f"largest doublet splitting over twists: {split_b:.1e} J")
print(f"smallest gap above doublet: {gap_b:.5f} J")
print(f"G_xy(twist) minimum: {G_b.min():.6f} Q^2/h")
print(f"G_xy(twist) maximum: {G_b.max():.6f} Q^2/h")
print(f"G_xy twist average (12 x 12 grid): {G_b.mean():.8f} Q^2/h")
print(f"link Chern number C of doublet: {C_b}")
siemens = G_b.mean() * constants.e ** 2 / constants.h
print(f"average for Q = e: {siemens:.6e} S")

F = curvature_matrix(bos, 0.7, 1.1, 2)
dev_F = np.max(abs(F - np.trace(F) / 2 * np.eye(2)))
assert dev_F < 1e-9
print(f"curvature matrix, deviation from multiple of 1: {dev_F:.1e}")

# ---- Kubo sum against a current measured in real time ----
rate, T_ramp = 0.002, 150.0
I_plus = driven_current(bos, 0.7, 1.1, rate, T_ramp, 2500, 2)
I_minus = driven_current(bos, 0.7, 1.1, -rate, T_ramp, 2500, 2)
G_time = PI2 * (I_plus - I_minus) / (-2 * rate)
G_kubo = hall_sum(bos, 0.7, 1.1, 2) / 2
assert abs(G_time / G_kubo - 1) < 0.01
print(f"real-time drive: twist rate {rate} J/hbar, ramp {T_ramp:.0f} hbar/J")
print(f"G_xy at twist (0.7, 1.1), driven current: {G_time:.5f} Q^2/h")
print(f"G_xy at twist (0.7, 1.1), Kubo sum: {G_kubo:.5f} Q^2/h")

# ---- one flux quantum exchanges the two translation sectors ----
n_loop = 24
frames = [eigh(bos.H(0.7, PI2 * j / n_loop), subset_by_index=[0, 1])[1]
          for j in range(n_loop)]
t_val, rot = np.linalg.eig(frames[0].conj().T @ Ty @ frames[0])
frames[0] = frames[0] @ rot
frames.append(bos.Uy[:, None] * frames[0])
W = np.eye(2)
for a, b in zip(frames[:-1], frames[1:]):
    W = W @ (a.conj().T @ b)
stay, swap = np.max(abs(np.diag(W))), min(abs(W[0, 1]), abs(W[1, 0]))
assert abs(t_val[0] + t_val[1]) < 1e-8 and stay < 1e-7 and swap > 0.5
print(f"one flux quantum: |amplitude| to stay {stay:.1e}, to swap {swap:.4f}")

# ---- a potential that splits the doublet ----
w, g = 0.1, 4.0
xs, ys = np.meshgrid(np.arange(4), np.arange(4), indexing="ij")
pot = w * ((-1.0) ** xs + (-1.0) ** ys + g * (-1.0) ** (xs + ys))
E_s, S_s = state_grid(Torus(4, 4, 0.25, 2, site_pot=pot), 16, 3)
split_s = E_s[..., 1] - E_s[..., 0]
gap_s = np.min(E_s[..., 2] - E_s[..., 1])
C_pair = link_chern(S_s[..., :2])
C_one, C_two = link_chern(S_s[..., :1]), link_chern(S_s[..., 1:2])
assert split_s.min() > 1e-4 and gap_s > 1e-2
assert C_pair == C_b and C_one + C_two == C_pair
print("SPLIT DOUBLET: w[(-1)^x + (-1)^y + g(-1)^(x+y)] added")
print(f"w = {w} J, g = {g:.0f}")
print(f"splitting over twists: {split_s.min():.5f} to {split_s.max():.5f} J")
print(f"smallest gap above the pair: {gap_s:.5f} J")
print(f"C of lower state, upper state, pair: {C_one}, {C_two}, {C_pair}")

# ---- nondegenerate interacting ground state: integer ----
full = Torus(4, 3, 0.25, 3, fermions=True, V=1.0)
E_f, S_f = state_grid(full, 8, 2)
gap_f = np.min(E_f[..., 1] - E_f[..., 0])
C_f = link_chern(S_f[..., :1])
G_f = hall_map(full, 8, 1)
assert gap_f > 1e-2 and C_f == -1 and abs(G_f.mean() + C_f) < 1e-3
print("FERMIONS, q = 1: 4 x 3 sites, flux 0.25, N = 3, V = 1 J")
print(f"smallest gap: {gap_f:.5f} J")
print(f"G_xy(twist) range: {G_f.min():.5f} to {G_f.max():.5f} Q^2/h")
print(f"G_xy twist average (8 x 8): {G_f.mean():.6f} Q^2/h; link C: {C_f}")

# ---- threefold degenerate fermions: thirds ----
third = Torus(6, 6, 1 / 6, 2, fermions=True, V=4.0)
E_t, S_t = state_grid(third, 4, 4)
split_t = np.max(E_t[..., 2] - E_t[..., 0])
gap_t = np.min(E_t[..., 3] - E_t[..., 2])
C_t = link_chern(S_t[..., :3])
assert split_t < 1e-9 and gap_t > 1e-3 and C_t == -1
G_t = hall_sum(third, 0.7, 1.1, 3) / 3
print("FERMIONS, q = 3: 6 x 6 sites, flux 1/6, N = 2, V = 4 J")
print(f"triplet splitting: {split_t:.1e} J; smallest gap (4 x 4): {gap_t:.5f} J")
print(f"link C: {C_t}; average G_xy = -C/3: {-C_t / 3:.6f} Q^2/h")
print(f"G_xy at the single twist (0.7, 1.1): {G_t:.6f} Q^2/h")

# ---- near-degeneracy without a fraction: charge order at half filling ----
# G_xy is zero here at every twist because exchanging filled and empty sites
# reverses Tr Omega; this holds for any V that leaves the manifold gapped.
# With Ly = 2 the two sites of a column share two y bonds, and V acts on both.
cdw = Torus(4, 2, 0.25, 4, V=10.0)
E_c, S_c = state_grid(cdw, 8, 3)
split_c = np.max(E_c[..., 1] - E_c[..., 0])
gap_c = np.min(E_c[..., 2] - E_c[..., 1])
C_c = link_chern(S_c[..., :2])
G_c = hall_map(cdw, 8, 2).mean()
assert gap_c > 10 * split_c and C_c == 0 and abs(G_c) < 1e-3
print("CHARGE ORDER, q = 2: bosons, 4 x 2 sites, flux 0.25, N = 4, V = 10 J")
print(f"largest splitting: {split_c:.5f} J; smallest gap: {gap_c:.4f} J")
print(f"link C: {C_c}; |average G_xy|: {abs(G_c):.1e} Q^2/h")

# ---- free filled band: single-twist value approaches the integer ----
print("FREE FILLED LOWEST BAND, flux 0.25, L x L sites")
errors = []
for L in (4, 8, 12):
    band = Torus(L, L, 0.25, 1)
    vals = [hall_sum(band, a, b, L * L // 4)
            for a, b in ((0, 0), (np.pi, 0), (np.pi, np.pi))]
    errors.append(max(abs(v - 1) for v in vals))
    print(f"L = {L}: largest |G_xy - 1| at three twists: {errors[-1]:.3e} Q^2/h")
assert errors[1] < 0.5 * errors[0] and errors[2] < 0.5 * errors[1]

print("checks complete")
```

Output:

```
BOSONS: 4 x 4 sites, flux/plaquette 0.25, N = 2, q = 2
Hilbert-space dimension: 120
phase factor in Tx Ty = factor * Ty Tx: -1.000000
ground energy at zero twist: -5.628817 J
largest doublet splitting over twists: 3.6e-15 J
smallest gap above doublet: 0.27633 J
G_xy(twist) minimum: 0.209816 Q^2/h
G_xy(twist) maximum: 1.113275 Q^2/h
G_xy twist average (12 x 12 grid): 0.50000000 Q^2/h
link Chern number C of doublet: -1
average for Q = e: 1.937023e-05 S
curvature matrix, deviation from multiple of 1: 1.9e-16
real-time drive: twist rate 0.002 J/hbar, ramp 150 hbar/J
G_xy at twist (0.7, 1.1), driven current: 0.28675 Q^2/h
G_xy at twist (0.7, 1.1), Kubo sum: 0.28674 Q^2/h
one flux quantum: |amplitude| to stay 2.4e-15, to swap 0.9690
SPLIT DOUBLET: w[(-1)^x + (-1)^y + g(-1)^(x+y)] added
w = 0.1 J, g = 4
splitting over twists: 0.00193 to 0.18364 J
smallest gap above the pair: 0.15303 J
C of lower state, upper state, pair: 0, -1, -1
FERMIONS, q = 1: 4 x 3 sites, flux 0.25, N = 3, V = 1 J
smallest gap: 1.53056 J
G_xy(twist) range: 0.56060 to 1.63200 Q^2/h
G_xy twist average (8 x 8): 1.000009 Q^2/h; link C: -1
FERMIONS, q = 3: 6 x 6 sites, flux 1/6, N = 2, V = 4 J
triplet splitting: 3.6e-15 J; smallest gap (4 x 4): 0.07597 J
link C: -1; average G_xy = -C/3: 0.333333 Q^2/h
G_xy at the single twist (0.7, 1.1): 0.301063 Q^2/h
CHARGE ORDER, q = 2: bosons, 4 x 2 sites, flux 0.25, N = 4, V = 10 J
largest splitting: 0.02463 J; smallest gap: 16.3995 J
link C: 0; |average G_xy|: 5.7e-19 Q^2/h
FREE FILLED LOWEST BAND, flux 0.25, L x L sites
L = 4: largest |G_xy - 1| at three twists: 1.221e+00 Q^2/h
L = 8: largest |G_xy - 1| at three twists: 1.070e-01 Q^2/h
L = 12: largest |G_xy - 1| at three twists: 1.091e-02 Q^2/h
checks complete
```
